# Crossed-strings view factors and constant-sticking fluxes in a rectangular trench: a program that tests the result

```python
# Result under test: in a long rectangular trench with free molecular flow,
# cosine-law re-emission and constant sticking probability s, the view factor
# between two segments of the section is
#   F_ij = (crossed strings - uncrossed strings) / (2 L_i),
# and, with the flux taken as uniform over each segment, the mean arriving
# fluxes G_i (in units of the flux through the mouth) obey
#   G_i = F_i,opening + (1 - s) * sum_j F_ij G_j.
# Symbols: L_i segment length; width, depth of the trench; the polygon of the
# section is numbered counterclockwise and its last segment is the opening.
# Lengths are in nm unless a name says otherwise.
import numpy as np
from scipy import constants, integrate


def trench_vertices(width, depth, n_wall, n_floor):
    heights = np.linspace(0.0, -depth, n_wall + 1)
    floor_x = np.linspace(0.0, width, n_floor + 1)[1:]
    left = np.column_stack([np.zeros(n_wall + 1), heights])
    floor = np.column_stack([floor_x, np.full(n_floor, -depth)])
    right = np.column_stack([np.full(n_wall, width), heights[::-1][1:]])
    return np.vstack([left, floor, right])


def straight(diff):
    return np.hypot(diff[..., 0], diff[..., 1])


def city_block(diff):
    return np.abs(diff).sum(axis=-1)


def string_factors(vertices, distance=straight):
    d = distance(vertices[:, None, :] - vertices[None, :, :])
    end_end = np.roll(d, (-1, -1), (0, 1))
    start_end = np.roll(d, -1, 1)
    end_start = np.roll(d, -1, 0)
    lengths = np.diag(start_end).copy()
    factors = (d + end_end - start_end - end_start) / (2 * lengths[:, None])
    np.fill_diagonal(factors, 0.0)
    return lengths, factors


def solve_flux(factors, s):
    inner = factors[:-1, :-1]
    return np.linalg.solve(np.eye(len(inner)) - (1 - s) * inner, factors[:-1, -1])


def check_errors(lengths, factors, flux, s):
    exchange = lengths[:, None] * factors
    reciprocity = np.abs(exchange - exchange.T).max() / lengths.max()
    rows = np.abs(factors.sum(axis=1) - 1).max()
    arrivals = lengths[:-1] * flux
    out = s * arrivals.sum() + (1 - s) * (arrivals * factors[:-1, -1]).sum()
    return reciprocity, rows, abs(out / lengths[-1] - 1)


def floor_mean(width, depth, n_wall, n_floor, s):
    flux = solve_flux(string_factors(trench_vertices(width, depth, n_wall, n_floor))[1], s)
    return flux[n_wall:n_wall + n_floor].mean()


def trace_molecules(width, depth, s, count, rng):
    """Three-dimensional flights; y is the depth below the mouth."""
    x = rng.random(count) * width
    y, z = np.zeros(count), np.zeros(count)
    side = np.full(count, 3)      # 0 left wall, 1 right wall, 2 floor, 3 mouth
    path, impacts, escaped_total, deposits = 0.0, 0, 0, []
    while x.size:
        u = rng.random(x.size)
        phi = 2 * np.pi * rng.random(x.size)
        normal = np.sqrt(1 - u) * np.array([1, -1, -1, 1])[side]
        tangent = np.sqrt(u) * np.cos(phi)
        vx = np.where(side < 2, normal, tangent)
        vy = np.where(side < 2, tangent, normal)
        tx = np.where(vx > 0, width - x, -x) / vx
        ty = np.where(vy > 0, depth - y, -y) / vy
        flight = np.minimum(tx, ty)
        to_wall = tx < ty
        x = np.where(to_wall, np.where(vx > 0, width, 0.0),
                     np.clip(x + vx * flight, 0, width))
        y = np.where(to_wall, np.clip(y + vy * flight, 0, depth),
                     np.where(vy > 0, depth, 0.0))
        z = z + np.sqrt(u) * np.sin(phi) * flight
        side = np.where(to_wall, np.where(vx > 0, 1, 0), np.where(vy > 0, 2, 3))
        path += flight.sum()
        escaped = side == 3
        impacts += np.count_nonzero(~escaped)
        escaped_total += np.count_nonzero(escaped)
        stuck = ~escaped & (rng.random(x.size) < s)
        deposits.append(np.column_stack([side[stuck], y[stuck], z[stuck]]))
        keep = ~(escaped | stuck)
        x, y, z, side = x[keep], y[keep], z[keep], side[keep]
    return np.vstack(deposits), escaped_total, path / count, impacts / count


# Example: rough typical values for oxide deposition from TEOS at low pressure.
width, depth, sticking = 200.0, 800.0, 0.05
temperature, pressure_torr = 1000.0, 0.5
diameter_nm, species_mass_u = 0.7, 200.0
growth_nm_min, oxide_density_g_cm3, oxide_mass_u = 10.0, 2.2, 60.08
rng = np.random.default_rng(12345)

# Kernel of an infinitely long strip, from the three-dimensional cosine law.
r0, c1, c2 = 1.7, 0.6, 0.35
strip = integrate.quad(lambda z: (c1 * r0) * (c2 * r0)
                       / (np.pi * (r0**2 + z**2)**2), -np.inf, np.inf)[0]
assert abs(strip - c1 * c2 / (2 * r0)) < 1e-9

# View factors from two definitions, on a coarse mesh of unequal segments.
coarse = trench_vertices(width, depth, 3, 2)
coarse_len, coarse_F = string_factors(coarse)
t, w = np.polynomial.legendre.leggauss(64)
t, w = (t + 1) / 2, w / 2
place = t**3 * (10 - 15 * t + 6 * t**2)     # points crowd towards the corners
weight = w * 30 * t**2 * (1 - t)**2
ends = np.roll(coarse, -1, axis=0)
tangents = (ends - coarse) / coarse_len[:, None]
normals = np.column_stack([-tangents[:, 1], tangents[:, 0]])
points = coarse[:, None, :] + place[None, :, None] * (ends - coarse)[:, None, :]
m = len(coarse)
kernel_F, angle_F = np.zeros((m, m)), np.zeros((m, m))
for i in range(m):
    for j in range(m):
        if i == j:
            continue
        diff = points[j][None, :, :] - points[i][:, None, :]
        r = straight(diff)
        kernel = (diff @ normals[i]) * (-(diff @ normals[j])) / (2 * r**3)
        kernel_F[i, j] = coarse_len[j] * (weight @ kernel @ weight)
        sines = [((q - points[i]) @ tangents[i]) / straight(q - points[i])
                 for q in (coarse[j], ends[j])]
        angle_F[i, j] = weight @ np.abs(sines[0] - sines[1]) / 2
kernel_error = np.abs(kernel_F - coarse_F).max()
angle_error = np.abs(angle_F - coarse_F).max()
angle_exchange = coarse_len[:, None] * angle_F
assert kernel_error < 1e-6                   # limited by the corner singularity
assert angle_error < 1e-7
assert np.abs(kernel_F.sum(axis=1) - 1).max() < 1e-6
assert np.abs(angle_exchange - angle_exchange.T).max() / width < 1e-6

# Three zones: left wall, floor, right wall.
zone_len, zone_F = string_factors(trench_vertices(width, depth, 1, 1))
zone_flux = solve_flux(zone_F, sticking)

# Fine mesh.
n_wall, n_floor = 160, 40
lengths, F = string_factors(trench_vertices(width, depth, n_wall, n_floor))
flux = solve_flux(F, sticking)
errors = check_errors(lengths, F, flux, sticking)
assert max(errors) < 1e-10
floor_flux = flux[n_wall:n_wall + n_floor]
wall_flux = flux[:n_wall]
assert np.abs(wall_flux - flux[n_wall + n_floor:][::-1]).max() < 1e-10
assert np.abs(solve_flux(F, 0.0) - 1).max() < 1e-9
aspect = depth / width
direct_floor = solve_flux(F, 1.0)[n_wall:n_wall + n_floor].mean()
assert abs(direct_floor - (np.sqrt(1 + aspect**2) - aspect)) < 1e-10

# Sum over successive impacts against the linear solve.
generation = F[:-1, -1].copy()
series = generation.copy()
for _ in range(800):
    generation = (1 - sticking) * (F[:-1, :-1] @ generation)
    series += generation
assert np.abs(series - flux).max() < 1e-10

# Mesh refinement.
refined = [floor_mean(width, depth, 4 * n, n, sticking) for n in (10, 20, 40)]
shrink = (refined[1] - refined[0]) / (refined[2] - refined[1])
assert shrink > 2.5 and abs(refined[2] - refined[1]) < 1e-3

# Ray tracing of the whole process.
count = 1_000_000
deposits, escaped, mean_path, mean_impacts = trace_molecules(
    width, depth, sticking, count, rng)
arrivals = lengths[:-1] * flux / width
quarter_flux = wall_flux.reshape(4, -1).mean(axis=1)
floor_share = sticking * arrivals[n_wall:n_wall + n_floor].sum()
wall_share = sticking * arrivals.sum() - floor_share
escape_share = (1 - sticking) * (arrivals * F[:-1, -1]).sum()
on_floor = deposits[:, 0] == 2
quarter_counts = np.histogram(deposits[~on_floor, 1], bins=4, range=(0, depth))[0]
traced = np.append(quarter_counts, [on_floor.sum(), escaped]) / count
expected = np.append(sticking * 2 * (depth / 4) * quarter_flux / width,
                     [floor_share, escape_share])
deviation = (traced - expected) / np.sqrt(expected * (1 - expected) / count)
assert np.abs(deviation).max() < 4.5         # in standard errors of the sampling
assert abs(mean_impacts - arrivals.sum()) < 0.05   # sampling noise near 0.01

# A fault that conservation catches: F_ij and F_ji swapped, unequal segments.
uneven_len, uneven_F = string_factors(trench_vertices(width, depth, 40, 40))
swapped = uneven_F.copy()
swapped[:-1, :-1] = uneven_F[:-1, :-1].T
swap_imbalance = check_errors(uneven_len, uneven_F,
                              solve_flux(swapped, sticking), sticking)[2]
assert swap_imbalance > 0.1

# A fault that all three checks miss: city-block strings.
block_len, block_F = string_factors(
    trench_vertices(width, depth, n_wall, n_floor), city_block)
block_flux = solve_flux(block_F, sticking)
block_errors = check_errors(block_len, block_F, block_flux, sticking)
block_floor = block_flux[n_wall:n_wall + n_floor].mean()
block_wall = block_flux[:n_wall].mean()
assert max(block_errors) < 1e-10 and block_F.min() > -1e-10
assert abs(block_floor - floor_flux.mean()) > 0.1

# Size of neglected effects.
film = 20.0
narrow_width = width - 2 * film * wall_flux[0]
narrow_depth = depth + film * (1 - floor_flux.mean())
narrow_floor = floor_mean(narrow_width, narrow_depth, n_wall, n_floor, sticking)
thermal = constants.k * temperature
pressure = pressure_torr * constants.torr
free_path_um = 1e6 * thermal / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * pressure)
v1, v2 = rng.normal(size=(2, 200_000, 3))
speed_ratio = np.linalg.norm(v1 - v2, axis=1).mean() / np.linalg.norm(v1, axis=1).mean()
assert abs(speed_ratio - np.sqrt(2)) < 0.02
collision_share = mean_path * 1e-3 / free_path_um
reach = np.percentile(np.abs(deposits[:, 2]), 95)
one_way = integrate.quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(one_way - 1 / np.sqrt(2 * np.pi)) < 1e-9
units_per_m3 = oxide_density_g_cm3 * 1e3 / (oxide_mass_u * constants.atomic_mass)
mouth_flux = growth_nm_min * 1e-9 / 60 * units_per_m3 / sticking
species_pressure = mouth_flux * np.sqrt(
    2 * np.pi * species_mass_u * constants.atomic_mass * thermal)

print(f"width, depth: {width:.0f}, {depth:.0f} nm; sticking {sticking}")
print(f"gas: {temperature:.0f} K, {pressure_torr} Torr, diameter {diameter_nm} nm")
print(f"three zones: diagonal string {np.hypot(width, depth):.3f} nm")
print(f"  F wall-wall {zone_F[0, 2]:.5f}, wall-floor {zone_F[0, 1]:.5f}")
print(f"  F wall-opening {zone_F[0, 3]:.5f}")
print(f"  F floor-one wall {zone_F[1, 0]:.5f}, floor-opening {zone_F[1, 3]:.5f}")
print(f"  relative flux: wall {zone_flux[0]:.4f}, floor {zone_flux[1]:.4f}")
print(f"coarse test mesh: strings - kernel quadrature, max {kernel_error:.1e}")
print(f"coarse test mesh: strings - angular integral, max {angle_error:.1e}")
print(f"fine mesh: {n_wall} segments per wall, {n_floor} on floor, {lengths[0]:.1f} nm each")
print(f"reciprocity error (over mouth width) {errors[0]:.1e}")
print(f"row-sum error {errors[1]:.1e}; conservation error {errors[2]:.1e}")
print(f"relative flux, top wall segment {wall_flux[0]:.4f}")
print("relative flux, wall quarters from top: " + ", ".join(f"{q:.4f}" for q in quarter_flux))
print(f"relative flux, lowest wall segment {wall_flux[-1]:.4f}")
print(f"relative flux, floor corner segment {floor_flux[0]:.4f}")
print(f"relative flux, floor centre segment {floor_flux[n_floor // 2]:.4f}")
print(f"floor mean step coverage {floor_flux.mean():.4f}")
print(f"floor mean by direct flight only {direct_floor:.4f}")
print("floor mean, 10/20/40 floor segments: " + ", ".join(f"{q:.6f}" for q in refined))
print(f"ratio of successive mesh changes {shrink:.2f}")
print(f"share of entering molecules: walls {wall_share:.4f}, floor {floor_share:.4f}")
print(f"share returned through mouth {escape_share:.4f}")
print(f"ray tracing, {count} molecules: walls {traced[:4].sum():.4f}, floor {traced[4]:.4f}")
print(f"ray tracing: returned {traced[5]:.4f}")
print(f"largest deviation {np.abs(deviation).max():.2f} standard errors")
print(f"impacts per molecule: solve {arrivals.sum():.3f}, traced {mean_impacts:.3f}")
print(f"swapped F, unequal mesh: conservation error {swap_imbalance:.3f}")
print(f"city-block strings: largest error of the three checks {max(block_errors):.1e}")
print(f"city-block strings: floor flux {block_floor:.4f}, wall flux {abs(block_wall):.4f}")
for s in (0.01, 0.02, 0.05, 0.1, 0.2, 1.0):
    print(f"sticking {s:.2f}: floor mean step coverage "
          f"{floor_mean(width, depth, n_wall, n_floor, s):.4f}")
print(f"after {film:.0f} nm film: width {narrow_width:.1f} nm, depth {narrow_depth:.1f} nm")
print(f"after {film:.0f} nm film: momentary floor coverage {narrow_floor:.4f}")
print(f"mean free path {free_path_um:.1f} um; mean path in trench {mean_path * 1e-3:.3f} um")
print(f"expected gas collisions per molecule in trench {collision_share:.4f}")
print(f"95% of deposits lie within {reach:.0f} nm along the trench of entry")
print(f"growth on flat surface {growth_nm_min:.0f} nm/min; species mass {species_mass_u:.0f} u")
print(f"oxide density {oxide_density_g_cm3} g/cm3, formula mass {oxide_mass_u} u")
print(f"implied mouth flux {mouth_flux * 1e-18:.1f} per nm2 per s")
print(f"implied species partial pressure {species_pressure / constants.torr:.2e} Torr")
print("no test failed")
```

Running it gives:

```
width, depth: 200, 800 nm; sticking 0.05
gas: 1000 K, 0.5 Torr, diameter 0.7 nm
three zones: diagonal string 824.621 nm
  F wall-wall 0.78078, wall-floor 0.10961
  F wall-opening 0.10961
  F floor-one wall 0.43845, floor-opening 0.12311
  relative flux: wall 0.7138, floor 0.7178
coarse test mesh: strings - kernel quadrature, max 1.8e-07
coarse test mesh: strings - angular integral, max 7.0e-16
fine mesh: 160 segments per wall, 40 on floor, 5.0 nm each
reciprocity error (over mouth width) 1.4e-16
row-sum error 1.7e-13; conservation error 3.3e-13
relative flux, top wall segment 0.8587
relative flux, wall quarters from top: 0.7877, 0.6762, 0.6147, 0.5929
relative flux, lowest wall segment 0.5929
relative flux, floor corner segment 0.6303
relative flux, floor centre segment 0.6338
floor mean step coverage 0.6325
floor mean by direct flight only 0.1231
floor mean, 10/20/40 floor segments: 0.632564, 0.632475, 0.632453
ratio of successive mesh changes 3.99
share of entering molecules: walls 0.2671, floor 0.0316
share returned through mouth 0.7012
ray tracing, 1000000 molecules: walls 0.2668, floor 0.0316
ray tracing: returned 0.7016
largest deviation 1.09 standard errors
impacts per molecule: solve 5.975, traced 5.975
swapped F, unequal mesh: conservation error 0.202
city-block strings: largest error of the three checks 0.0e+00
city-block strings: floor flux 1.0000, wall flux 0.0000
sticking 0.01: floor mean step coverage 0.8964
sticking 0.02: floor mean step coverage 0.8120
sticking 0.05: floor mean step coverage 0.6325
sticking 0.10: floor mean step coverage 0.4624
sticking 0.20: floor mean step coverage 0.3047
sticking 1.00: floor mean step coverage 0.1231
after 20 nm film: width 165.7 nm, depth 807.4 nm
after 20 nm film: momentary floor coverage 0.5628
mean free path 95.1 um; mean path in trench 2.145 um
expected gas collisions per molecule in trench 0.0225
95% of deposits lie within 1587 nm along the trench of entry
growth on flat surface 10 nm/min; species mass 200 u
oxide density 2.2 g/cm3, formula mass 60.08 u
implied mouth flux 73.5 per nm2 per s
implied species partial pressure 9.36e-05 Torr
no test failed
```
